# Virtual bound state of a d impurity: solution key

**Question.** A transition-metal atom is dissolved in a simple metal. Its d level hybridises with the conduction band. Derive the width and occupation of the resulting virtual bound state, the residual resistivity, and the Hartree–Fock condition for a local moment. Evaluate the results for a model of Pd in an Ag wiring line.

## Premises and conventions

SI units are used, $e>0$, and the temperature is zero.

1. The host has $N$ atoms at density $n_a$. Its conduction electrons are free, with mass $m$, density $n$, energies $\varepsilon_k$, Fermi wavenumber $k_F$ and Fermi energy $E_F$. The density of host states **per atom and per spin** at $E_F$ is $\rho_s$.
2. The impurity adds five degenerate d orbitals, orthogonal to the band states. Their angular functions $X_m(\hat k)$ are the real, orthonormal combinations of the spherical harmonics with $l=2$.
3. Band and d states are coupled by $V_{km}=V\sqrt{4\pi/N}\,X_m(\hat k)$, with $V$ real. Band electrons are scattered through this coupling alone.
4. The coupling strength $V^2\rho_s$ is given its value at $E_F$ for all energies from $E_F-D$ to $E_F+D$, and then $D\to\infty$.
5. Interactions on the impurity are treated in Hartree–Fock. In the nonmagnetic state all ten spin-orbitals have the same mean-field energy $E_d$.
6. The charge of the impurity core fixes the total number of electrons that the impurity adds to the metal.
7. The impurities have density $n_i$ and scatter independently.

## (a) Width of the level [4 marks]

Let $G(z)=(z-H)^{-1}$ for one spin. Its d column obeys

$$(z-E_d)G_{mm}-\sum_k V_{km}G_{km}=1,\qquad (z-\varepsilon_k)G_{km}=V_{km}G_{mm}.$$

Different orbitals do not mix, because the sum over directions of $\hat k$ contains $\int X_mX_{m'}\,d\Omega=0$ for $m\ne m'$. Eliminating $G_{km}$ gives

$$G_{mm}(z)=\frac{1}{z-E_d-\Gamma(z)},\qquad \Gamma(z)=\sum_k\frac{V_{km}^2}{z-\varepsilon_k}.$$

The angular average of $4\pi X_m^2$ is 1, so $\sum_kV_{km}^2\,\delta(E-\varepsilon_k)=V^2\rho_s$. With energies measured from $E_F$, premise 4 gives

$$\Gamma(E+i0)=V^2\rho_s\ln\left|\frac{D+E}{D-E}\right|-i\pi V^2\rho_s\;\longrightarrow\;-i\Delta,$$

$$\boxed{\Delta=\pi V^2\rho_s}$$

The density of d states per orbital and per spin is therefore

$$\rho_d(E)=-\frac1\pi\,\mathrm{Im}\,G_{mm}(E+i0)=\frac1\pi\,\frac{\Delta}{(E-E_d)^2+\Delta^2}.$$

This is a Lorentzian whose half-width at half maximum is $\Delta$.

## (b) Occupation and added charge [4 marks]

Each spin-orbital holds

$$\nu=\int_{-\infty}^{E_F}\rho_d\,dE=\frac12+\frac1\pi\arctan\frac{E_F-E_d}{\Delta},\qquad n_d=10\,\nu .$$

Equivalently, $\cot\pi\nu=(E_d-E_F)/\Delta$ with $0<\nu<1$.

The band states also change. Their Green function is

$$G_{kk}=\frac{1}{z-\varepsilon_k}+\sum_m\frac{V_{km}^2\,G_{mm}}{(z-\varepsilon_k)^2}.$$

Adding the d part and subtracting the trace of the pure host gives, for each orbital and spin,

$$G_{mm}\left[1+\sum_k\frac{V_{km}^2}{(z-\varepsilon_k)^2}\right]=G_{mm}\left[1-\frac{d\Gamma}{dz}\right].$$

For constant $\Gamma$ this equals $G_{mm}$. The number of electrons added by the impurity is thus $n_d$ itself, and premise 6 fixes $n_d$.

## (c) Phase shift [3 marks]

Take band states of symmetry $m$ normalised in energy. Their squared coupling to the d orbital is $V^2\rho_s=\Delta/\pi$, so the scattering matrix in this channel is

$$S=1-2\pi i\,\frac{\Delta}{\pi}\,G_{mm}(E+i0)=\frac{E-E_d-i\Delta}{E-E_d+i\Delta}=e^{2i\delta_2}.$$

Choose the branch on which $\delta_2\to0$ when the level lies far above $E$. Then

$$\cot\delta_2(E)=\frac{E_d-E}{\Delta},\qquad 0<\delta_2<\pi .$$

At $E=E_F$ this is the equation obeyed by $\pi\nu$ in part (b), on the same interval. Hence

$$\boxed{\delta_2(E_F)=\frac{\pi n_d}{10}},\qquad \sin^2\delta_2(E_F)=\frac{\Delta^2}{(E_F-E_d)^2+\Delta^2}=\pi\Delta\,\rho_d(E_F).$$

## (d) Residual resistivity [5 marks]

By premise 3 the other phase shifts vanish. The scattering amplitude at $E_F$ is

$$f(\theta)=\frac{5}{k_F}\,e^{i\delta_2}\sin\delta_2\,P_2(\cos\theta).$$

The transport cross-section, with $x=\cos\theta$, is

$$\sigma_{tr}=2\pi\int_{-1}^{1}|f|^2(1-x)\,dx=\frac{2\pi\cdot5^2}{k_F^2}\sin^2\delta_2\int_{-1}^1P_2^2(x)(1-x)\,dx .$$

The term odd in $x$ integrates to zero and $\int_{-1}^1P_2^2\,dx=2/5$. Therefore

$$\sigma_{tr}=\frac{20\pi}{k_F^2}\sin^2\delta_2 .$$

In a field $\boldsymbol{\mathcal E}$ write the distribution as $f_0+\varphi$, with $\varphi$ proportional to $\hat k\cdot\boldsymbol{\mathcal E}$ on the Fermi sphere. Averaging $\hat k'\cdot\boldsymbol{\mathcal E}$ over the azimuth about $\hat k$ gives $\cos\theta\,(\hat k\cdot\boldsymbol{\mathcal E})$. The collision term of the linearised Boltzmann equation is then

$$n_iv_F\int d\sigma\,[\varphi(k')-\varphi(k)]=-\frac{\varphi(k)}{\tau},\qquad \frac1\tau=n_iv_F\sigma_{tr}.$$

The stationary solution is $\varphi=e\tau\,\boldsymbol{\mathcal E}\cdot\mathbf v\,\partial f_0/\partial\varepsilon$. With the density of states for both spins, $g(E_F)=mk_F/(\pi^2\hbar^2)$, and $n=k_F^3/(3\pi^2)$, the conductivity is

$$\sigma=\frac{e^2\tau v_F^2}{3}\,g(E_F)=\frac{ne^2\tau}{m}.$$

Inserting $\tau$ and $mv_F=\hbar k_F$ gives

$$\boxed{\rho_{res}=\frac{m}{ne^2\tau}=\frac{20\pi\hbar\,n_i}{ne^2k_F}\,\sin^2\frac{\pi n_d}{10}}$$

This holds for the nonmagnetic state, in which both spins have the same phase shift.

## (e) Condition for a moment [6 marks]

**Mean field.** Let $U$ be the repulsion of opposite spins in the same orbital, $U'$ that of opposite spins in different orbitals, and $U'-J$ that of equal spins in different orbitals. The interaction is taken in density–density form, and all five orbitals of spin $\sigma$ have the same occupation $n_\sigma$. Each spin-orbital then meets one partner of the first kind, four of the second and four of the third:

$$E_\sigma=E_0+(U+4U')\,n_{-\sigma}+4(U'-J)\,n_\sigma .$$

Here $E_0$ is the level without these interactions, including the electrostatic shift that keeps $n_d$ fixed. With $p=n_\uparrow-n_\downarrow$ the splitting is

$$E_\downarrow-E_\uparrow=(U+4J)\,p .$$

The parameter $U'$ cancels.

**Self-consistency.** Part (b) applies to each spin separately, so $\cot\pi n_\sigma=(E_\sigma-E_F)/\Delta$. At fixed $n_d$ the occupations are $n_{\uparrow,\downarrow}=\nu\pm p/2$ with $\nu=n_d/10$. Subtracting the two equations gives

$$g_\nu(p)=\frac{U+4J}{\Delta}\,p,\qquad g_\nu(p)\equiv\cot\pi n_\downarrow-\cot\pi n_\uparrow=\frac{2\sin\pi p}{\cos\pi p-\cos2\pi\nu}.$$

By symmetry it suffices to take $p\ge0$. The occupations lie between 0 and 1 for $p<p_{max}=\min(2\nu,\,2-2\nu)$.

**Number of solutions.** Put $x=\pi p$ and $c=\cos2\pi\nu$. Two differentiations give

$$\frac{d^2g_\nu}{dx^2}=\frac{2\sin x\,(2-c^2-c\cos x)}{(\cos x-c)^3}>0\qquad(0<p<p_{max}),$$

because $\cos x>c$ there, while $c^2\le1$ and $c\cos x<1$. So $g_\nu$ is strictly convex. It starts from $g_\nu(0)=0$ with slope

$$\left.\frac{dg_\nu}{dp}\right|_0=\frac{\pi}{\sin^2\pi\nu}=\frac{1}{\Delta\,\rho_d(E_F)},$$

and it diverges at $p_{max}$. The straight line $(U+4J)p/\Delta$ therefore meets it at one point with $p>0$ if the line is steeper at the origin, and at none otherwise.

**Energy.** Let $\Omega_0(E_\uparrow,E_\downarrow)$ be the one-electron grand potential with d levels $E_\sigma$. The Hellmann–Feynman theorem gives $\partial\Omega_0/\partial E_\sigma=5n_\sigma$. The Hartree–Fock expectation value of $H-E_FN_e$, with $N_e$ the electron number, is

$$\Omega=\Omega_0-5\sum_\sigma E_\sigma n_\sigma+E_{int}+\text{const},$$

$$E_{int}=5(U+4U')\,n_\uparrow n_\downarrow+10(U'-J)(n_\uparrow^2+n_\downarrow^2).$$

The constant depends on $n_d$ alone. In this expression the levels $E_\sigma$ are those that produce the chosen $n_\sigma$. Differentiating at fixed $n_d$, where $dn_\uparrow=-dn_\downarrow=dp/2$, gives

$$\frac{d\Omega}{dp}=\frac52\left[\Delta\,g_\nu(p)-(U+4J)\,p\right].$$

If the line is steeper at the origin, $\Omega$ falls as $p$ leaves zero and has its minimum at the crossing. Otherwise $\Omega$ rises for all $p>0$ and the nonmagnetic state is the minimum. Among states with equally filled orbitals, a moment forms if and only if

$$\boxed{(U+4J)\,\rho_d(E_F)>1}$$

Here $\rho_d(E_F)=\sin^2(\pi n_d/10)/(\pi\Delta)$ is the nonmagnetic density **per orbital and per spin**.

## (f) Illustration: model of Pd in an Ag wiring line [3 marks]

The impurity content is 1 percent of the host sites. All other inputs are assumed parameters of the model, so the results belong to the model:

- conduction-electron density $n=n_a$: 6 × 10²² cm$^{-3}$, one electron per site, with the free-electron mass;
- coupling $V$: 0.8 eV;
- level depth $E_F-E_d$: 2 eV;
- interactions $U$ and $J$: 3 eV and 0.6 eV.

**Width.** The density gives $k_F=(3\pi^2n)^{1/3}$, which is 12.1 nm$^{-1}$. The density of states is $\rho_s=mk_F/(2\pi^2\hbar^2n_a)$, or 0.134 eV$^{-1}$ per atom and spin. The half-width $\Delta=\pi V^2\rho_s$ is 0.270 eV.

**Occupation.** Part (b) gives $n_d$ = 9.57. The phase shift is 3.01 rad, and $\sin^2\delta_2$ = 0.0179.

**Moment.** The density of d states $\rho_d(E_F)$ is 0.0211 eV$^{-1}$ per orbital and spin. The product $(U+4J)\rho_d(E_F)$ is 0.114. It is below 1, so the model impurity carries no moment and the result of part (d) applies.

**Resistivity.** With $n_i$ equal to the impurity content times $n_a$, the residual resistivity is **3.81 nΩ m**.